\section*{Internal-oxidation depth beneath a parabolic scale with metal recession, part 2}

A dilute alloy of host metal and solute B carries an external scale of host oxide. Oxygen dissolves from the scale into the metal and precipitates B as immobile oxide, with $\nu$ oxygen atoms per B atom. We seek the depth $\xi=X_f-X_m$ of the internal-oxidation zone at time $t$.

Depth $x$ is measured inward from the original surface, in the frame of the undisturbed lattice. The scale/metal interface is at $X_m=\sqrt{2k_ct}$ and the internal front at $X_f$. Here $k_c=k_s/\Phi^2$, the scale thickness is $\sqrt{2k_st}$, and $\Phi$ is the scale/metal volume ratio per host atom.

Dissolved oxygen and solute have atom fractions $N_O,N_B$ per host site and constant diffusivities $D_O,D_B$. The host-site density $c$ is constant. The oxygen fraction at $X_m$ is $N_s$; the initial solute fraction is $N_{B0}$. Also $r=N_s/(\nu N_{B0})$ and $K=D_Or$. Precipitation is immediate and complete. Units are any consistent set.

A linear oxygen profile and immobile solute gave
\begin{equation}
\xi(\xi+X_m)=2Kt
\label{eq:recap}
\end{equation}
Its solution, the "closed form", is $\xi=\sqrt{2k_it}$ with $\sqrt{k_i}=(\sqrt{k_c+4K}-\sqrt{k_c})/2$. Small relative deviations from it decay as $t^{-p}$, with $p=\frac12(1+K/k_i)$.

Without those two simplifications, let $z=x/(2\sqrt{D_Ot})$ and
\begin{equation}
X_f=2\gamma\sqrt{D_Ot},\qquad
u=\frac{X_m}{2\sqrt{D_Ot}}=\sqrt{\frac{k_c}{2D_O}},\qquad
\phi=\frac{D_O}{D_B}.
\label{eq:dimless}
\end{equation}
with $\gamma$ unknown. Diffusion behind and ahead of the front gives
\begin{equation}
N_O=N_s\frac{\operatorname{erf}\gamma-\operatorname{erf}z}{\Delta},
\qquad \Delta=\operatorname{erf}\gamma-\operatorname{erf}u.
\label{eq:oxygen}
\end{equation}
\begin{equation}
N_B=N_{B0}\left[1-
\frac{\operatorname{erfc}(z\sqrt\phi)}{\operatorname{erfc}g}\right],
\qquad g=\gamma\sqrt\phi=\frac{X_f}{2\sqrt{D_Bt}}.
\label{eq:solute}
\end{equation}

The worked example is chromium in nickel beneath nickel oxide, at 1273 K for 100 h. Its rough inputs are $D_O=1.0\times10^{-8}$ cm$^2$/s, $N_s=5.0\times10^{-4}$, $N_{B0}=0.030$, $\nu=1.5$ (Cr$_2$O$_3$), $k_s=1.0\times10^{-10}$ cm$^2$/s and $\Phi=1.65$. They give $k_c=3.67\times10^{-11}$ cm$^2$/s, $K=1.11\times10^{-10}$ cm$^2$/s, $X_m=51.4$ $\mu$m and a closed-form depth of 67.4 $\mu$m. Without recession the depth would be 89.4 $\mu$m; subtracting $X_m$ from that is the faulty estimate, 38.0 $\mu$m.

\subsection{Solute balance and enrichment}

Let $P$ be the precipitated solute fraction left behind the front. When the front advances by $dX_f$, it deposits $cP\,dX_f$ solute atoms per unit area. The dissolved solute fraction at the front is zero, so these atoms arrive by diffusion towards smaller $x$:
\begin{equation}
P\frac{dX_f}{dt}=D_B\left.\frac{\partial N_B}{\partial x}\right|_{X_f^+}.
\label{eq:solutebalance}
\end{equation}
The derivative of $\operatorname{erfc}q$ is $-2e^{-q^2}/\sqrt\pi$. Therefore
\begin{equation}
D_B\left.\frac{\partial N_B}{\partial x}\right|_{X_f^+}
=N_{B0}\sqrt{\frac{D_B}{\pi t}}\,
\frac{e^{-g^2}}{\operatorname{erfc}g}.
\end{equation}
The front speed is $\gamma\sqrt{D_O/t}$. Dividing by it cancels the time, so $P$ is uniform in depth:
\begin{equation}
P=N_{B0}E,\qquad
E=\frac{1}{\sqrt\pi\,g\,e^{g^2}\operatorname{erfc}g}.
\label{eq:enrichment}
\end{equation}

Shifting the integration variable in $\operatorname{erfc}g$ by $g$, and then multiplying it by $g$, gives
\begin{equation}
g e^{g^2}\operatorname{erfc}g
=\frac{2g}{\sqrt\pi}\int_0^\infty e^{-s^2-2gs}\,ds
=\frac2{\sqrt\pi}\int_0^\infty e^{-v^2/g^2-2v}\,dv .
\label{eq:erfcx}
\end{equation}
The last form increases with $g$ towards $1/\sqrt\pi$. Thus $E>1$, and $E$ decreases towards one. For large $g$, replace $e^{-v^2/g^2}$ by $1-v^2/g^2$. Since $\int_0^\infty e^{-2v}dv=1/2$ and $\int_0^\infty v^2e^{-2v}dv=1/4$,
\begin{equation}
E\simeq1+\frac1{2g^2}.
\end{equation}
The excess solute comes from the depleted alloy ahead of the front. A front that moves far compared with $\sqrt{D_Bt}$ leaves little time for this supply.

\subsection{Oxygen balance and the equation to solve}

Oxygen arriving from the other side supplies $\nu$ atoms for each solute atom precipitated:
\begin{equation}
\nu P\frac{dX_f}{dt}
=-D_O\left.\frac{\partial N_O}{\partial x}\right|_{X_f^-}
=N_s\sqrt{\frac{D_O}{\pi t}}\frac{e^{-\gamma^2}}{\Delta}.
\end{equation}
The minus sign turns the negative oxygen gradient into a positive inward flux. Insert $P=N_{B0}E$ and the front speed, cancel $\sqrt{D_O/t}$, and divide by $\nu N_{B0}$. Then
\begin{equation}
\boxed{\;
\sqrt\pi\,\gamma e^{\gamma^2}
(\operatorname{erf}\gamma-\operatorname{erf}u)E=r .
\;}
\label{eq:root}
\end{equation}
For computation, use $\operatorname{erfcx}g=e^{g^2}\operatorname{erfc}g$. Since $\gamma E=1/(\sqrt{\pi\phi}\operatorname{erfcx}g)$,
\begin{equation}
\frac{e^{\gamma^2}(\operatorname{erf}\gamma-\operatorname{erf}u)}
{\sqrt\phi\,\operatorname{erfcx}(\gamma\sqrt\phi)}=r.
\label{eq:stable}
\end{equation}
This avoids the product of a very large exponential and a very small complementary error function of $g$. For $u$ above about 4 the difference of error functions loses digits in double precision; the numerator should then be written as $e^{\gamma^2-u^2}\operatorname{erfcx}u-\operatorname{erfcx}\gamma$.

The root is unique. The first integral in Eq.~\eqref{eq:erfcx}, without its factor $g$, shows that $\operatorname{erfcx}g$ falls as $g$ rises. Its reciprocal therefore increases with $\gamma$, as do the exponential and the difference of error functions. The left side rises from zero at $\gamma=u$ without limit. The depth is then $\xi=2(\gamma-u)\sqrt{D_Ot}$.

\subsection{Bounds on the linear-profile error}

Writing the difference of error functions as an integral,
\begin{equation}
\sqrt\pi\,\gamma e^{\gamma^2}\Delta
=2\gamma\int_u^\gamma e^{\gamma^2-s^2}\,ds=\frac rE.
\end{equation}
The integrand lies between one and $e^{\gamma^2-u^2}$. Hence
\begin{equation}
2\gamma(\gamma-u)\leq\frac rE\leq
2\gamma(\gamma-u)e^{\gamma^2-u^2}.
\end{equation}
Also, $\gamma^2-u^2=(\gamma-u)(\gamma+u)\leq2\gamma(\gamma-u)\leq r/E$. Combining these inequalities and using $\xi X_f=4\gamma(\gamma-u)D_Ot$,
\begin{equation}
\frac{2Kt}{E}e^{-r/E}\leq\xi X_f\leq\frac{2Kt}{E}.
\label{eq:bounds}
\end{equation}
The condition $r/E\ll1$ is therefore sufficient for the linear oxygen profile, even when $u$ is not small. The closed form needs $E\simeq1$ as well; then Eq.~\eqref{eq:bounds} reduces to Eq.~\eqref{eq:recap}. It is an upper estimate of the full depth, because $E>1$ and oxygen storage both reduce $\xi X_f$.

To translate a small error in $K$ into one in depth, differentiate $2Kt=\xi^2+X_m\xi$ at fixed $X_m$ and $t$:
\begin{equation}
\frac{d\ln\xi}{d\ln K}
=\frac{\xi+X_m}{2\xi+X_m}
=\frac{X_f}{X_f+\xi}.
\label{eq:sensitivity}
\end{equation}
This lies between one half without recession and one for fast recession.

\subsection{A check that does not impose the front law}

Let $R$ be the local rate of solute precipitation per host site. Oxygen and solute obey
\begin{align}
\frac{\partial N_O}{\partial t}&=D_O\frac{\partial^2N_O}{\partial x^2}-\nu R,\\
\frac{\partial N_B}{\partial t}&=D_B\frac{\partial^2N_B}{\partial x^2}-R.
\end{align}
Subtract $\nu$ times the second equation from the first. For $w=N_O-\nu N_B$ the reaction rate cancels:
\begin{equation}
\frac{\partial w}{\partial t}=
\frac{\partial^2}{\partial x^2}(D_ON_O-\nu D_BN_B).
\label{eq:w}
\end{equation}
With immediate reaction, dissolved oxygen and solute do not coexist. Positive $w$ is therefore oxygen, and negative $w$ is $-\nu N_B$. The front appears where $w=0$; no speed is prescribed for it.

Equation~\eqref{eq:w} was integrated in time with a receding boundary. For $(u,r,\phi)=(0.3,0.5,5)$, it gave $\xi/\sqrt{D_Ot}=0.5965$, against 0.5964 from Eq.~\eqref{eq:root}. For $(0.6,0.4,3)$ both values were 0.3706. The mean enrichment, found from all solute missing from solution, was 1.2040 in the first case, as in Eq.~\eqref{eq:enrichment}, and 1.1986 against 1.1987 in the second. These cases have appreciable oxygen storage and solute motion, so they test more than the closed form.

\subsection{Worked example: the full depth}

Use the nickel--chromium values of the first half, with the rough solute diffusivity $D_B=5.0\times10^{-12}$ cm$^2$/s. Then $r=0.0111$, $\phi=2000$ and
\begin{equation}
u=\sqrt{\frac{3.673\times10^{-11}}{2(1.0\times10^{-8})}}=0.04285.
\end{equation}
The root of Eq.~\eqref{eq:stable} is $\gamma=0.09795$, with $E=1.025$. The full depth is
\begin{equation}
\xi=2(\gamma-u)\sqrt{D_Ot}
=66.1\ \mu\mathrm m=6.61\times10^5\ \text{\AA}.
\end{equation}
The front is 117.5 $\mu$m from the original surface. The closed-form depth of 67.4 $\mu$m is 1.9 percent too large relative to the full solution.

Equation~\eqref{eq:sensitivity} explains the size of this difference. Its value here is $117.5/(117.5+66.1)\simeq0.64$. The 2.5 percent solute enrichment therefore accounts for about 1.6 percent in depth. Oxygen storage can add at most about 0.7 percent, from the factor $e^{-r/E}$ in Eq.~\eqref{eq:bounds}.

\subsection{Effects outside the model}

Each estimate below changes one effect and holds the other inputs fixed, except where stated. Percentages of depth are relative to 66.1 $\mu$m. The estimates are not independent corrections to be added.

\paragraph{Spinel.} Near the scale, chromium oxide can combine with nickel oxide to form NiCr$_2$O$_4$, which has four oxygen atoms per two chromium atoms. Setting $\nu=2$ throughout the zone reduces the depth by 17 percent. This sizes the effect; it does not determine how much spinel forms.

\paragraph{Obstruction.} Let one chromium atom's share of oxide occupy $Z=2.2$ times the volume of a nickel site, a rough value. The precipitate volume fraction is
\begin{equation}
f=\frac{PZ}{1+P(Z-1)}=0.065.
\end{equation}
For an impermeable sphere of radius $a$ in a uniform gradient $G$, the field $G(\rho+a^3/2\rho^2)\cos\theta$ has no normal flux at $\rho=a$. Many dilute spheres within radius $R_0$ add their dipole terms to $GfR_0^3/2\rho^2$. A uniform sphere of effective diffusivity $D_e$, with inner field $\alpha G\rho\cos\theta$, has the same outer field if value and flux match at $R_0$:
\begin{equation}
\alpha=1+\frac f2,\qquad D_e\alpha=D_O(1-f),\qquad
\frac{D_e}{D_O}=\frac{2(1-f)}{2+f}.
\end{equation}
Reducing the oxygen supply by this factor lowers the depth by 6.3 percent.

\paragraph{Swelling.} The added volume is $P(Z-1)$, or 3.7 percent of the original zone volume. If all of it extends the zone along its depth, a given slab of lattice becomes 3.7 percent thicker. The oxygen path lengthens by the same factor, so $K$, referred to the undisturbed lattice, falls by about that fraction. By Eq.~\eqref{eq:sensitivity} the depth counted in lattice sites then falls by about $0.64\times3.7\simeq2.4$ percent, and the net rise of the geometric thickness is about 1.3 percent.

\paragraph{Fast paths.} Rod-shaped precipitates of radius $a_r$, aligned with $x$ and surrounded by a path of width $\delta_p\ll a_r$, give a path area fraction $2f\delta_p/a_r$. At equal oxygen fraction, the relative added flux is this number times the ratio of path to lattice diffusivity. For $a_r=500$ nm and $\delta_p=1$ nm, a ratio of about 620 makes the closed-form zone 10 percent deeper. This leaves out the area fraction $f$ blocked by the rods themselves; counting it raises the ratio to about 870. Either value is a threshold, not an estimate of the actual ratio.

\paragraph{Residual chromium.} For ideal dissolved chromium in equilibrium with Cr$_2$O$_3$, mass action makes $N_Bp^{3/4}$ constant, where $p$ is the oxygen pressure. Dissolved oxygen varies as $p^{1/2}$. With rough dissociation pressures $5\times10^{-11}$ atm for NiO and $3\times10^{-22}$ atm for Cr$_2$O$_3$,
\begin{equation}
N_B=\left[\frac{3\times10^{-22}}
{5\times10^{-11}(N_O/N_s)^2}\right]^{3/4}.
\end{equation}
At $N_O/N_s=0.001$ this is $1.2\times10^{-4}$, small beside 0.030. Complete precipitation is thus a good approximation over most of this zone.

\paragraph{Temperature.} Assume activation energies of 1.7 eV for $D_O$, 0.6 eV for $N_s$, 2.8 eV for $D_B$ and 2.0 eV for $k_c$. Changing all four together for a temperature 10 K higher increases the depth by 8.8 percent.

\paragraph{Oxygen taken from the scale.} NiO contains one oxygen atom per nickel atom. The oxygen precipitated since the start, divided by that in the scale, is $\nu PX_f/X_m=10.5$ percent. Precipitates overtaken by the scale return their oxygen to it; to leading order in the solute fraction, the share still held in the alloy is $\nu P\xi/X_m=5.9$ percent. The internal reaction is therefore not a negligible draw. A net $k_c$ measured on the same alloy already includes its effect on recession; one taken from pure nickel does not.

\subsection{Comparison with a real alloy and limits of use}

The example lies in the regime of dilute nickel--chromium alloys near 1273 K, but its inputs are rough. Scale growth depends on impurities, grain structure and chromium doping, so $k_s$ should be determined for the alloy in use. The assumption of a single Cr$_2$O$_3$ precipitate is broken where spinel forms; spinel throughout the zone would lower the depth from 66 $\mu$m by about 17 percent. For the inputs chosen here the depth is several tens of micrometres. Errors in $D_O$, $N_s$ and $k_c$ carry over to it, so it is not a prediction for a particular alloy.

The model does not decide whether internal oxidation occurs. It fails if the precipitates join into a continuous chromium-oxide layer, which would block the assumed oxygen supply. It also fails when the depletion ahead of the front reaches the middle of the specimen.

If the scale cracks, spalls or grows by another law, the parabolic formula does not apply. While a linear oxygen profile, immobile solute and fixed $N_s$ remain sound, one can integrate
\begin{equation}
\frac{d\xi}{dt}=\frac K\xi-\frac{dX_m}{dt}
\end{equation}
with the measured recession.

\section*{Values computed for the example and the checks}
\begin{verbatim}
PDE test u, r, phi: 0.3, 0.5, 5.0 (dimensionless)
  zone/sqrt(D_O t), PDE and formula: 0.5965, 0.5964
  enrichment E, PDE and formula: 1.2040, 1.2040
PDE test u, r, phi: 0.6, 0.4, 3.0 (dimensionless)
  zone/sqrt(D_O t), PDE and formula: 0.3706, 0.3706
  enrichment E, PDE and formula: 1.1986, 1.1987
Decay exponent p, K=1, k_c=0.5, integrated: 1.4999
Decay exponent p, formula: 1.5000
Temperature: 1273 K
Exposure time: 100 h
Oxygen diffusivity D_O: 1.00e-08 cm^2/s
Chromium diffusivity D_B: 5.00e-12 cm^2/s
Surface dissolved oxygen N_s: 5.00e-04 (fraction)
Initial chromium N_B0: 0.030 (fraction)
Oxygen per chromium nu: 1.50
Scale constant k_s: 1.000e-10 cm^2/s
Scale/metal volume ratio Phi: 1.65
Recession constant k_c: 3.673e-11 cm^2/s
Internal supply constant K: 1.111e-10 cm^2/s
Closed-form zone constant k_i: 6.300e-11 cm^2/s
Oxygen ratio r: 0.01111
Recession parameter u: 0.04285
Front parameter gamma: 0.09795
Diffusivity ratio phi: 2000
Enrichment E: 1.0248
Scale thickness: 84.85 um
Metal recession: 51.43 um
Zone depth, closed form: 67.35 um
Zone depth, full solution: 66.12 um
Zone depth, full solution: 6.612e+05 angstrom
Closed-form error: 1.87 percent
Front from original surface, full: 117.54 um
Depth with no recession: 89.44 um
Faulty subtraction: 38.02 um
All-spinel nu: 2.0; depth change: -17.3 percent
Cr-oxide/Ni volume ratio: 2.2
Precipitate volume fraction: 0.0652
Blocking depth change: -6.3 percent
Volume swelling of zone: 3.7 percent
Rod radius, path width: 500, 1 nm
Path/lattice D ratio for 10 percent deeper zone: 622
Dissociation pressures NiO, Cr2O3: 5e-11, 3e-22 atm
Residual Cr at N_O/N_s=0.001: 1.21e-04 (fraction)
Activation energies D_O, N_s: 1.7, 0.6 eV
Activation energies D_B, k_c: 2.8, 2.0 eV
Depth change for 10 K hotter: 8.8 percent
Oxygen precipitated/oxygen in scale: 10.5 percent
\end{verbatim}
